\section*{Negative Inverse Quantum Capacitance from Exchange in a Two-Dimensional Electron Gas}

\section{What goes wrong without exchange}

A gate 60 nm from a dilute two-dimensional gas can be modelled as two capacitors in series: the geometric one and a quantum capacitance $e^2m/\pi\hbar^2$, taken from the density of states of free carriers. Both are positive, so the total must lie below the geometric value. For the Ge well treated below, this recipe puts the total 5.6\% below it. Hartree-Fock theory for the same ideal sheet, with its two spin states equally filled, puts it 2.8\% above. Measured against this model, the free-carrier recipe gets the sign of the correction wrong, because it omits exchange.

The statement to be shown is
\begin{equation}
\frac{1}{C_q}=\frac{1}{e^2}\frac{d\mu}{dn}
=\frac{\pi\hbar^2}{m e^2}\left(1-\frac{\sqrt2\,r_s}{\pi}\right),
\label{eq:main}
\end{equation}
which is negative for $r_s>\pi/\sqrt2\approx2.22$. It holds within Hartree-Fock theory at zero temperature, for a sheet of zero thickness with one isotropic parabolic valley, two equally filled spin states, a rigid neutralising background and a uniform dielectric. Equal filling is imposed here; the section on spin shows what this means.

\section{Definitions and units}

Let $n$ be the number of carriers per area and $C_q$ a capacitance per area. A voltage $V$ between a metal gate and the gas supplies the electrostatic energy across the dielectric and the chemical potential $\mu$ of the gas, counted from the band edge at the local electrostatic potential. For a small change,
\begin{equation}
e\,dV=\frac{e^2}{C_{\rm geo}}\,dn+d\mu .
\end{equation}
The added charge is $dQ=e\,dn$. Dividing by $e\,dQ=e^2dn$ gives
\begin{equation}
\frac1C=\frac{dV}{dQ}=\frac1{C_{\rm geo}}+\frac1{e^2}\frac{d\mu}{dn}.
\end{equation}
The last term defines $1/C_q$. The Hartree energy is already in $C_{\rm geo}$ and must not be counted again in $\mu$.

I use effective Rydberg units: $\hbar^2/2m=1$ and $e^2/4\pi\kappa\varepsilon_0=2$, with length $a^*=(\kappa m_e/m)a_B$ and energy $Ry^*$. The density parameter is defined by $\pi r_s^2=1/n$. Each spin fills a disc of radius $k_F$, so
\begin{equation}
n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad
k_F=\sqrt{2\pi n}=\frac{\sqrt2}{r_s}.
\label{eq:kf}
\end{equation}

\section{The Hartree-Fock levels}

The repulsion $2/r$ has the Fourier transform
\begin{equation}
v(q)=\int d^2r\,\frac2r\,e^{-i\mathbf q\cdot\mathbf r}
=4\pi\int_0^\infty J_0(qr)\,dr=\frac{4\pi}{q}.
\end{equation}
In a uniform state the exchange operator commutes with translations, so plane waves solve the Hartree-Fock equations. Exchange acts between equal spins and lowers the level:
\begin{equation}
\varepsilon(k)=k^2+\Sigma(k),\qquad
\Sigma(k)=-\int_{k'<k_F}\!\frac{d^2k'}{(2\pi)^2}\frac{4\pi}{|\mathbf k-\mathbf k'|}
=-\frac1\pi\int_{k'<k_F}\!\frac{d^2k'}{|\mathbf k-\mathbf k'|}.
\label{eq:sigma}
\end{equation}

The filled disc is self-consistent if $\varepsilon(k)$ rises with $k$. Put $\mathbf k$ along $x$. Since $\partial_{k_x}|\mathbf k-\mathbf k'|^{-1}=-\partial_{k'_x}|\mathbf k-\mathbf k'|^{-1}$, the divergence theorem turns the derivative into an integral over the disc's edge:
\begin{equation}
\frac{\partial\Sigma}{\partial k}=\frac1\pi\int_{-\pi}^{\pi}
\frac{k_F\cos\theta\,d\theta}{|\mathbf k-k_F\hat{\mathbf n}(\theta)|}.
\label{eq:slope}
\end{equation}
(If $\mathbf k$ lies inside the disc, a small circle cut out around it contributes zero by symmetry.) Compare the edge points at $\theta$ and $\pi-\theta$. The one with $\cos\theta>0$ is nearer to $\mathbf k$ and has the larger weight, so the integral is positive. Both parts of $\varepsilon(k)$ rise, and the lowest levels are those inside the disc, at every density.

\section{The chemical potential}

With occupations $n_{\mathbf k\sigma}$, the energy per area is
\begin{equation}
E=\sum_\sigma\int\!\frac{d^2k}{(2\pi)^2}\,k^2n_{\mathbf k\sigma}
-\frac12\sum_\sigma\iint\!\frac{d^2k\,d^2k'}{(2\pi)^4}\,
v(\mathbf k-\mathbf k')\,n_{\mathbf k\sigma}n_{\mathbf k'\sigma}.
\end{equation}
When the occupations change, either factor in the second term may vary. This cancels the $\tfrac12$, and the coefficient of $\delta n_{\mathbf k\sigma}$ is $\varepsilon(k)$. Adding $dn$ carriers fills a thin ring at $k_F$. The interaction of the ring with itself is of order $dn^2\ln(1/dn)$ and drops out after division by $dn$. Hence
\begin{equation}
\mu=\frac{dE}{dn}=\varepsilon(k_F).
\end{equation}

The integral in (\ref{eq:sigma}) is elementary when $\mathbf k$ lies on the edge. Use polar coordinates $(q,\varphi)$ about that point, with $\varphi$ measured from the inward normal. A ray at angle $\varphi$ crosses the disc along a chord of length $2k_F\cos\varphi$, and the area element $q\,dq\,d\varphi$ cancels the factor $1/q$:
\begin{equation}
\int_{k'<k_F}\!\frac{d^2k'}{|\mathbf k-\mathbf k'|}
=\int_{-\pi/2}^{\pi/2}\!d\varphi\int_0^{2k_F\cos\varphi}\!dq
=\int_{-\pi/2}^{\pi/2}2k_F\cos\varphi\,d\varphi=4k_F .
\end{equation}
Therefore
\begin{equation}
\mu=k_F^2-\frac{4k_F}{\pi}.
\label{eq:mu}
\end{equation}

\section{The derivative and its sign}

From $k_F^2=2\pi n$ follows $2k_F\,dk_F=2\pi\,dn$, so $dk_F/dn=\pi/k_F$. Then
\begin{equation}
\frac{d\mu}{dn}=\left(2k_F-\frac4\pi\right)\frac{\pi}{k_F}
=2\pi-\frac4{k_F}=2\pi-2\sqrt2\,r_s
=2\pi\left(1-\frac{\sqrt2\,r_s}{\pi}\right).
\label{eq:result}
\end{equation}
The unit is $Ry^*a^{*2}=\hbar^2/2m$, so the prefactor is $\pi\hbar^2/m$. This is (\ref{eq:main}).

The kinetic part does not depend on density, because the free density of states in two dimensions is constant. The exchange part grows as $n^{-1/2}$. At high density ($r_s\to0$) the free-carrier result returns; at low density exchange wins. Adding carriers then lowers the exchange part of the level at the Fermi edge by more than it raises the kinetic part, so $\mu$ falls.

Integrating (\ref{eq:mu}) from zero density gives the energy:
\begin{equation}
E=\pi n^2-\frac{8}{3\pi}\sqrt{2\pi}\,n^{3/2},\qquad
\frac En=\frac1{r_s^2}-\frac{8\sqrt2}{3\pi r_s}.
\label{eq:energy}
\end{equation}
The same energy can be built without $\mu$, by integrating $v(q)$ over the overlap of two Fermi discs displaced by $q$. Its numerical second derivative changes sign at $r_s=2.2214$, in agreement with $\pi/\sqrt2=2.2214$.

\section{Why the one-particle density of states misleads}

Near the edge put $k=k_F(1+\delta)$. The denominator in (\ref{eq:slope}) is then close to $k_F\sqrt{\delta^2+\theta^2}$ for small $\theta$, and
\begin{equation}
\frac{\partial\Sigma}{\partial k}\simeq\frac1\pi\int_{-\theta_0}^{\theta_0}
\frac{d\theta}{\sqrt{\delta^2+\theta^2}}
=\frac2\pi\ln\frac1{|\delta|}+\text{finite}.
\end{equation}
The slope diverges, growing by $(2/\pi)\ln10=1.466$ for each decade in $\delta$; the numerical self-energy gives 1.466. The Hartree-Fock density of states, proportional to $k/(\partial\varepsilon/\partial k)$, therefore vanishes at the Fermi level. Inserted into $C_q=e^2\times$(density of states), it would give $1/C_q=+\infty$.

That formula assumes fixed levels, whereas here every level moves as the disc grows. Enlarging the disc adds a ring, so
\begin{equation}
\frac{\partial\Sigma}{\partial k_F}=-\frac1\pi\int_{-\pi}^{\pi}
\frac{k_F\,d\theta}{|\mathbf k-k_F\hat{\mathbf n}|}.
\end{equation}
Add this to (\ref{eq:slope}) and let $k\to k_F$, where the distance is $2k_F|\sin(\theta/2)|$ and $1-\cos\theta=2\sin^2(\theta/2)$:
\begin{equation}
\frac{\partial\Sigma}{\partial k}+\frac{\partial\Sigma}{\partial k_F}
\to-\frac1\pi\int_{-\pi}^{\pi}\left|\sin\frac\theta2\right|d\theta=-\frac4\pi .
\end{equation}
The two logarithms cancel, and the remainder is the exchange term in (\ref{eq:result}).

\section{What ``unpolarised'' costs}

In Hartree-Fock the two spins do not interact beyond the Hartree term, so $E=f(n_\uparrow)+f(n_\downarrow)$. Setting $f(x)=\tfrac12E(2x)$ in (\ref{eq:energy}) gives
\begin{equation}
f(x)=2\pi x^2-\frac{16}{3\sqrt\pi}x^{3/2},\qquad
f''(x)=4\pi-\frac{4}{\sqrt{\pi x}} .
\end{equation}
With $n_{\uparrow,\downarrow}=(n\pm M)/2$, the second derivatives of $E$ with respect to $n$ and to $M$ at $M=0$ are both $\tfrac12f''(n/2)$. The unpolarised gas thus loses its local stability against uniform spin polarisation at the same $r_s=\pi/\sqrt2$ at which $1/C_q$ changes sign.

Full polarisation wins even earlier. Its energy per electron is $f(n)/n=2/r_s^2-16/(3\pi r_s)$. Equating this to (\ref{eq:energy}) gives
\begin{equation}
\frac1{r_s^2}=\frac{16-8\sqrt2}{3\pi r_s},\qquad
r_s=\frac{3\pi}{8(2-\sqrt2)}\approx2.01 .
\end{equation}

Among states made of two filled discs, partial polarisation is never lowest. A stationary point needs $f'(n_\uparrow)=f'(n_\downarrow)$. Since $f'=4\pi x-8\sqrt{x/\pi}$ is quadratic in $\sqrt x$, unequal densities must obey $\sqrt{n_\uparrow}+\sqrt{n_\downarrow}=s$ with $s=2\pi^{-3/2}$. For unequal terms, $1/\sqrt{n_\uparrow}+1/\sqrt{n_\downarrow}>4/s=2\pi^{3/2}$, so
\begin{equation}
f''(n_\uparrow)+f''(n_\downarrow)<8\pi-\frac{4}{\sqrt\pi}\,2\pi^{3/2}=0 ,
\end{equation}
and the point is a maximum.

For the polarised gas $d\mu/dn=f''(n)=4\pi-4r_s$, which turns negative at $r_s=\pi$. Among states made of filled discs with one spin axis, then, the lowest has a positive $1/C_q$ for $2.01<r_s<\pi$, and beyond 2.01 the result (\ref{eq:main}) does not describe the lowest of them. Below 2.01 the unpolarised gas is not the Hartree-Fock minimum either. A spin spiral of wave number $2k_F$ keeps the density uniform, and letting its spin angle relax lowers the energy slightly, by roughly $1$ to $5\times10^{-4}\,Ry^*$ per electron for $r_s$ between 1.5 and 2.0. Such states are left out here.

Correlation changes this ordering. It acts mainly between opposite spins, which exchange does not keep apart. With the Attaccalite-Moroni-Gori-Giorgi-Bachelet (AMGB) functional for the ideal sheet, the sign change of the unpolarised gas moves from 2.22 to 2.03. At the density of the example below, that functional also puts the unpolarised state below the fully polarised one.

\section{Capacitance as a length}

Since $e^2/\kappa\varepsilon_0=8\pi Ry^*a^*$, the quantum term can be added to the gate distance $d$:
\begin{equation}
\frac{\kappa\varepsilon_0}{C}=d+\ell_q,\qquad
\ell_q=\frac{2\pi a^{*2}Ry^*}{8\pi Ry^*a^*}\left(1-\frac{\sqrt2\,r_s}{\pi}\right)
=\frac{a^*}{4}\left(1-\frac{\sqrt2\,r_s}{\pi}\right).
\label{eq:length}
\end{equation}
A negative $\ell_q$ raises the total capacitance above the geometric one. At fixed gate voltage, stability against a uniform change of density requires $d+\ell_q>0$, not $\ell_q>0$. When the gate distance is not large compared with the mean spacing of the carriers, because the gate is close or the gas very dilute, (\ref{eq:length}) itself needs correction: the gate also screens exchange.

\section{Finite width and a nearby gate}

Let the interaction be $4\pi F(q)/q$. Where the levels still rise with $k$, as they do in the example below, the edge construction works as before and gives
\begin{equation}
\mu=k_F^2-\frac1\pi\int_{-\pi/2}^{\pi/2}\!d\varphi\int_0^{2k_F\cos\varphi}\!F(q)\,dq .
\end{equation}
Only the upper limit depends on $k_F$. Differentiating it and multiplying by $dk_F/dn=\pi/k_F$,
\begin{equation}
\frac{d\mu}{dn}=2\pi-\frac1{k_F}\int_{-\pi/2}^{\pi/2}
2\cos\varphi\,F(2k_F\cos\varphi)\,d\varphi .
\label{eq:form}
\end{equation}
For $F=1$ the integral is 4, as before. The weight is positive, so any $F<1$ weakens exchange. In a well, $F$ is the average of $e^{-q|z-z'|}$ over the subband density, here that of the hard-wall ground state. For a sheet below a metal gate the image charge gives $F=1-e^{-2qd}$.

\section{Example: dilute holes in a strained Ge well}

The heavy-hole band of a strained Ge well has a single valley at the zone centre and a twofold pseudospin, as the model requires. The sign of the charge does not matter, since $e$ enters squared. Rough inputs are an in-plane mass $0.06\,m_e$, $\kappa=16$, well width 16 nm, gate distance 60 nm and $n=1.5\times10^{10}\ \mathrm{cm^{-2}}=1.5\times10^{-4}\ \mathrm{nm^{-2}}$.

The length unit is $a^*=(16/0.06)\,a_B=14.11$ nm, and $Ry^*=3.189$ meV. Then
\begin{align}
r_s&=\frac{1}{a^*\sqrt{\pi n}}=\frac{46.1\ \mathrm{nm}}{14.11\ \mathrm{nm}}\approx3.26,
&1-\frac{\sqrt2\,r_s}{\pi}&\approx-0.47,\\
\frac{d\mu}{dn}&=3.99\times(-0.47)\approx-1.87\ \mathrm{eV\,nm^2},
&\ell_q&=\frac{14.11}{4}\times(-0.47)\approx-1.66\ \mathrm{nm}.
\end{align}
This corresponds to $C_q=-8.55\ \mathrm{\mu F/cm^2}$, against a geometric $0.236\ \mathrm{\mu F/cm^2}$. The total exceeds the geometric value by the factor $60/(60-1.66)=1.028$. Free carriers would have $\ell_q=14.11/4=3.53$ nm and a factor $60/63.53=0.944$. The sign changes at $3.24\times10^{10}\ \mathrm{cm^{-2}}$ for the ideal sheet.

The neglected effects can be sized at this same density, as changes of $d\mu/dn$ relative to its kinetic value:
\begin{itemize}
\item Well width moves $-0.470$ to $-0.263$, and the gate image alone moves it to $-0.440$. Both together give $-0.234$ and lower the threshold density to $2.18\times10^{10}\ \mathrm{cm^{-2}}$. With the geometric length held at 60 nm, the capacitance excess falls from 2.8\% to about 1.4\%. That length must already contain the Hartree energy of the spread-out charge. For a gate 60 nm from the well centre, and a hard-wall density not distorted by the gate field, it is $60\ \mathrm{nm}-\tfrac12\langle|z-z'|\rangle\approx58.35$ nm, a shift as large as $\ell_q$ itself, so a measured excess over the centre-distance value does not by itself show that $1/C_q$ is negative. It would still speak against the free-carrier recipe, whose 3.53 nm outweighs this shift of 1.65 nm. The gate field, which pulls the holes toward the gate, shortens the length by about a further 0.1 nm at this density.
\item AMGB correlation adds $-0.221$ for the ideal sheet. Its value in a well of finite width was not computed, so it cannot simply be added to $-0.234$.
\item Temperature, to first order in exchange with free-carrier occupations, changes the ratio by less than 0.01 at 0.1 K, 0.5 K and 1 K. The Fermi energy is 0.598 meV, or 6.94 K.
\item For hard walls and a rough mass of $0.20\,m_e$ across the well, the next subband lies 22 meV higher, far above the Fermi energy.
\end{itemize}

Hartree-Fock puts the polarised ideal sheet 0.186 meV per hole below the unpolarised one. With AMGB correlation it lies 0.116 meV above, which supports the use of the unpolarised state here.

\section{Beside real wells}

The mass, permittivity and dimensions are in the usual range for Ge/SiGe wells. The density is not typical: it is so low that disorder may localise the holes, which the model leaves out. The assumption most at risk is uniformity. For a rough mobility of $10^5\ \mathrm{cm^2/Vs}$ the transport time $\tau$ gives a broadening $\hbar/\tau$ of about 0.2 meV, a third of the Fermi energy. Small-angle scattering, which hardly limits the mobility, can make the true level broadening larger. The effect of disorder on $d\mu/dn$ was not computed, but a scale can be given. With width and gate included, regions where the density exceeds the mean by more than 45\% ($2.18/1.5=1.45$) have a positive Hartree-Fock $1/C_q$. A measured capacitance would average over such regions. Nonparabolicity and spin-orbit splitting of the hole band are also left out.

For a design estimate with one filled subband and a temperature far below the Fermi temperature, the exchange correction to the free-carrier quantum capacitance can be neglected when $\sqrt2\,r_s/\pi\ll1$. The electrostatic length must still account for the position and spread of the charge in the well, which the gate field changes. In this well at $3\times10^{11}\ \mathrm{cm^{-2}}$, $r_s$ is smaller by the factor $\sqrt{1.5\times10^{10}/(3\times10^{11})}=0.224$, and the exchange term of the ideal sheet is still $1.47\times0.224\approx0.33$ of the kinetic one; the finite width of the well reduces this share. For free carriers, the Fermi energy passes the 22 meV subband spacing at about $5.5\times10^{11}\ \mathrm{cm^{-2}}$, and a second subband begins to fill. Exchange lowers the Fermi edge of the first subband more than the bottom of the second, which moves this point to a higher density. Once the second subband fills, the one-subband formula no longer applies. The main values are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
HF zero of 1/C_q, unpolarised: r_s = 2.2214
pi/sqrt(2) = 2.2214
HF polarised gas lower beyond: r_s = 2.0111
HF spin stiffness zero, unpolarised: r_s = 2.2214
HF zero of 1/C_q, polarised: r_s = 3.1416
zero of 1/C_q with AMGB correlation: r_s = 2.0339
growth of dSigma/dk per decade near kF = 1.466 Ry* a*
Example inputs (rough): strained Ge well, heavy holes
in-plane mass = 0.06 m_e; mass across well = 0.20 m_e
relative permittivity = 16.0
well width = 16.0 nm; gate distance = 60.0 nm
hole density = 1.50e+10 cm^-2
mobility = 1.0e+05 cm2/Vs
Example results, ideal sheet
a* = 14.11 nm; Ry* = 3.189 meV
r_s = 3.264; 1/kF = 32.6 nm
HF threshold density = 3.24e+10 cm^-2
Fermi energy = 0.598 meV = 6.94 K
kinetic dmu/dn = 3.990 eV nm^2
HF dmu/dn = -1.873 eV nm^2
HF C_q = -8.55 uF/cm2
equivalent length of 1/C_q = -1.656 nm
geometric capacitance = 0.2361 uF/cm2
total capacitance = 0.2428 uF/cm2
total over geometric = 1.0284
dmu/dn divided by its kinetic value (dimensionless):
  HF ideal sheet = -0.470
  HF with well width = -0.263
  HF with gate image = -0.440
  HF with both = -0.234
  AMGB correlation adds (ideal sheet) = -0.221
  first-order exchange at 0.1 K = -0.469
  first-order exchange at 1.0 K = -0.471
HF threshold density, width and gate = 2.18e+10 cm^-2
polarised minus unpolarised, HF = -0.186 meV per hole
same with AMGB correlation = 0.116 meV per hole
first subband spacing = 22.0 meV
disorder broadening hbar/tau = 0.193 meV
\end{verbatim}
